# Activation energy and thermal resistance from a selector's turnover voltage

A current sweep through a selector with thermally activated conductance can pass a voltage maximum caused by Joule heating alone. This page infers the activation energy $E_a$, the conductance prefactor $G_0$ and the thermal resistance $R_\mathrm{th}$ of a model GeSe selector from a few electrical readings, and carries the reading errors through to the results.

## Readings

The readings below were made for this exercise and rounded as data are. They describe a model cell, so the inferred parameters belong to the model and not to GeSe as a material.

| Quantity | Symbol | Reading | Standard error |
|---|---|---|---|
| Low-bias conductance at $T_0$ = 358 K | $G_a$ | 2.00 × 10⁻⁶ S | 1 % |
| Low-bias conductance at $T_b$ = 318 K | $G_b$ | 3.91 × 10⁻⁷ S | 1 % |
| Largest voltage in a current sweep at $T_0$ | $V_t$ | 1.49 V | 0.01 V |
| Current at which that voltage was recorded | $I_t$ | 9.2 × 10⁻⁶ A | derived below |

The low-bias conductances were read at 0.05 V. The stated errors include rounding and are independent of each other. Both stage temperatures are taken as free of error.

**Task.** Find $E_a$, $G_0$ and $R_\mathrm{th}$ with their standard errors, and decide whether $I_t$ should be used in the fit.

## Model

The cell has one uniform temperature $T$, and its conductance depends on $T$ alone:

$$G(T)=G_0\,e^{-E_a/kT},\qquad I=GV .$$

The sweep is slow enough for a steady heat balance at each current, with constant $R_\mathrm{th}$ and surroundings at the stage temperature $T_0$:

$$G(T)\,V^2=\frac{T-T_0}{R_\mathrm{th}} .$$

Write $\tau=T/T_0$ and $u=E_a/kT_0$. The heat balance gives $V$, and $I=GV$ then gives $I$:

$$V^2=\frac{T_0(\tau-1)}{R_\mathrm{th}G_0}\,e^{u/\tau},\qquad I^2=\frac{G_0T_0(\tau-1)}{R_\mathrm{th}}\,e^{-u/\tau}.$$

Their logarithmic slopes are

$$\frac{d\ln V}{d\tau}=\frac{\tau^2-u(\tau-1)}{2\tau^2(\tau-1)},\qquad \frac{d\ln I}{d\tau}=\frac12\left[\frac1{\tau-1}+\frac u{\tau^2}\right]>0 .$$

The current rises steadily with temperature, so $dV/dI$ has the sign of $dV/d\tau$. The numerator $\tau^2-u\tau+u$ becomes negative somewhere if and only if $u>4$. Negative differential resistance therefore requires $E_a>4kT_0$.

For $u>4$ the numerator is 1 at $\tau=1$ and $4-u<0$ at $\tau=2$. Its lower root thus lies between 1 and 2. There the slope of $V$ changes from positive to negative, which makes this root the local maximum:

$$\tau_*=\frac u2\left[1-\sqrt{1-\frac4u}\,\right],\qquad T_*=\tau_*T_0=\frac{E_a}{2k}\left[1-\sqrt{1-\frac{4kT_0}{E_a}}\,\right].$$

The upper root is a local minimum of the voltage, and the differential resistance is negative between the two.

### A useful identity

At the maximum $u(\tau_*-1)=\tau_*^2$. The conductance has by then grown by the factor

$$\frac{G(T_*)}{G_a}=e^{u(1-1/\tau_*)}=e^{\tau_*},$$

because $u(\tau_*-1)/\tau_*=\tau_*$. Since $1<\tau_*<2$, this factor lies between $e$ and $e^2$.

## Inversion

**Step 1: activation energy.** The ratio of the low-bias conductances removes $G_0$. With $\Lambda=\ln(G_a/G_b)$,

$$E_a=\frac{k\Lambda}{1/T_b-1/T_0}.$$

Here $\Lambda$ = 1.63, which gives $E_a$ = 0.400 eV and $u$ = 13.0. This exceeds 4, so the model has a turnover at this stage temperature.

**Step 2: prefactor.** From $G_0=G_ae^u$ follows $G_0$ = 0.864 S.

**Step 3: turnover temperature.** The lower root is $\tau_*$ = 1.092. The cell is then at $T_*$ = 391 K, which is 32.9 K above the stage.

**Step 4: thermal resistance.** The heat balance at the maximum, with the identity for $G(T_*)$, reads

$$R_\mathrm{th}=\frac{T_0(\tau_*-1)}{G_a\,e^{\tau_*}\,V_t^2}.$$

The result is $R_\mathrm{th}$ = 2.49 × 10⁶ K/W.

### If you use the short formula for the temperature

Expanding the root in $1/u$ gives $\tau_*=1+1/u+O(1/u^2)$, or $T_*\approx T_0+kT_0^2/E_a$. For this cell the leading term predicts a rise of 27.6 K instead of 32.9 K. Put into the formula of step 4, it makes $R_\mathrm{th}$ too small by 14.9 %.

The same approximate temperature does less harm in the form that precedes the identity:

$$R_\mathrm{th}=\frac{T_0(\tau-1)}{G_aV_t^2}\,e^{-u(1-1/\tau)} .$$

At fixed $u$, this expression is stationary in $\tau$ at $\tau_*$, so an error in $\tau$ enters in second order. The shortfall drops to 1.23 %.

## How the errors carry through

Small relative errors are written $\delta\ln G_a$ and so on, and are followed to first order. Independent contributions add in quadrature.

**Activation energy.** Differentiating step 1,

$$\delta\ln E_a=\frac{\delta\ln G_a-\delta\ln G_b}{\Lambda}.$$

With equal relative errors $g$ on both conductances, $\sigma(E_a)/E_a=\sqrt2\,g/\Lambda$. This is 0.87 %, or 0.0035 eV.

**Prefactor.** From $\ln G_0=\ln G_a+u$ and $u=\Lambda T_b/(T_0-T_b)$,

$$\delta\ln G_0=\frac{T_0\,\delta\ln G_a-T_b\,\delta\ln G_b}{T_0-T_b}.$$

The division by the temperature difference turns 1 % reading errors into a standard error of 12 % on $G_0$.

**Turnover temperature.** Taking the logarithm of $u=\tau_*^2/(\tau_*-1)$ and differentiating gives

$$\delta\tau_*=-\frac{\tau_*(\tau_*-1)}{2-\tau_*}\,\delta\ln E_a .$$

The standard error of $T_*$ is 0.34 K.

**Thermal resistance.** Use the stationary form:

$$\ln R_\mathrm{th}=\ln[T_0(\tau-1)]-u\left(1-\frac1\tau\right)-\ln G_a-2\ln V_t .$$

Its derivative with respect to $\tau$ vanishes at $\tau_*$. Its derivative with respect to $\ln u$ at fixed $\tau$ is $-u(1-1/\tau_*)=-\tau_*$. Hence

$$\delta\ln R_\mathrm{th}=-\tau_*\,\delta\ln E_a-\delta\ln G_a-2\,\delta\ln V_t .$$

The first two terms are not independent, because $G_a$ also enters $E_a$. Insert $\delta\ln E_a$ before squaring:

$$\delta\ln R_\mathrm{th}=-\left(1+\frac{\tau_*}\Lambda\right)\delta\ln G_a+\frac{\tau_*}\Lambda\,\delta\ln G_b-2\,\delta\ln V_t .$$

| Source | Size of coefficient | Contribution to $\sigma(R_\mathrm{th})/R_\mathrm{th}$ |
|---|---|---|
| $G_a$ | 1.67 | 1.67 % |
| $G_b$ | 0.669 | 0.669 % |
| $V_t$ | 2 | 1.34 % |

In quadrature they give 2.2 %. The largest share comes from $G_a$, so that is the reading to improve first.

**Heating during the low-bias reading.** To leading order in the read voltage $V_r$, the cell warms by $R_\mathrm{th}GV_r^2$. This raises $\ln G$ by $E_aR_\mathrm{th}GV_r^2/(kT^2)$, evaluated at the stage temperature. With the inferred parameters, the shift is 0.045 % at $T_0$ and 0.011 % at $T_b$. Both are below a tenth of the reading error, so no correction was made.

## Should the turnover current enter the fit?

The identity offers a tempting shortcut. Since $I_t/V_t=G(T_*)$,

$$\tau_*=\ln\frac{I_t}{V_tG_a}\equiv L,\qquad E_a=kT_0\,\frac{L^2}{L-1}.$$

This would replace the second stage temperature. With the recorded $I_t$ it yields 0.308 eV, which is 23 % below the value from step 1. Two effects account for the gap.

**The maximum is flat.** At $\tau_*$ the first derivative of $\ln V$ vanishes and $d\ln I/d\tau=1/(\tau_*-1)$. The curvature is therefore

$$\frac{d^2\ln V}{d(\ln I)^2}=-\frac{2-\tau_*}{2\tau_*}.$$

A small relative voltage error $\epsilon$ leaves $\ln I$ uncertain by about $\pm\sqrt{4\tau_*\epsilon/(2-\tau_*)}$. For $\epsilon=\sigma(V_t)/V_t$ this is ±0.18. Solving the full curve for the points one standard error below the maximum gives currents from 7.44 × 10⁻⁶ A to 1.07 × 10⁻⁵ A. The model's own turnover current is 8.88 × 10⁻⁶ A. The recorded $I_t$ lies inside the interval, so it agrees with the model.

**The shortcut amplifies current errors.** Its sensitivity is

$$\frac{d\ln E_a}{d\ln I_t}=-\frac{2-L}{L(L-1)},$$

which equals −9.05 at $L=\tau_*$. The interval is too wide for first-order propagation, so insert its ends directly:

- The upper end gives 0.182 eV.
- The lower end gives no positive $E_a$, because $L<1$ for currents below $eG_aV_t$ = 8.10 × 10⁻⁶ A.

Leave $I_t$ out of the fit and use it as a consistency check.

## Result

| Parameter | Inferred value | Standard error |
|---|---|---|
| $E_a$ | 0.400 eV | 0.0035 eV |
| $G_0$ | 0.864 S | 12 % |
| $R_\mathrm{th}$ | 2.49 × 10⁶ K/W | 2.2 % |

The conductance at $T_b$ and the turnover voltage were generated from the assumed parameters $E_a$ = 0.4 eV, $R_\mathrm{th}$ = 2.5 × 10⁶ K/W and $G(T_0)$ = 2.00 × 10⁻⁶ S, then rounded. The turnover current was placed off its model value, within the flat interval. The inferred $E_a$ and $R_\mathrm{th}$ each recover their generating value within one standard error.